**Electron density induced by a gate across silicon dioxide**

The program tests $\Delta n=\varepsilon_0\varepsilon_rV_{ov}/(ed)$, where $\Delta n$ is the added electron density, $V_{ov}$ the gate voltage above threshold, $d$ the oxide thickness and $\varepsilon_r$ its relative permittivity. For 50 V across 300 nm with $\varepsilon_r=3.9$, the output gives $3.592\times10^{12}$ cm$^{-2}$. A finite-difference Poisson solution asserts this density and shows that frozen oxide charge shifts the threshold without changing the slope. An explicit sum over box states tests the band-filling formula, and an integrated Poisson equation tests the gate-depletion estimate to within $k_BT/e$. Band filling, traps and gate depletion together lower the mobile density by about 4.9% for the rough parameters chosen, with electron interactions in the channel neglected. A panel solution for a 10 µm strip gives an excess of 0.94% at the centre, asserted to agree with the leading-order estimate within 20%, and 5.0% on average. Away from the strip's edges, the oxide field of 2.00 MV/cm lies below the rough breakdown value, and quadrature confirms the tunnelling exponent of 112.2 for an electron at the band edge. At a sharp edge of the strip the local field is several times higher and the exponent much smaller.

## Verification by program

```python
# Result under test: a gate overdrive V_ov across an oxide of thickness d adds
# the electron density  dn = eps0 * eps_r * V_ov / (e * d)  to a wide 2D channel.
# V_ov = gate voltage minus threshold voltage; eps_r = relative permittivity.
# The channel is grounded; threshold means a small reference electron density.
# Also sized: band filling, traps, silicon-gate depletion, edges and tunnelling.
# Internal units are SI or dimensionless, except that chemical potentials,
# barrier_ev and trap_density use eV.
import numpy as np
from scipy.constants import e, epsilon_0, hbar, k, m_e
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# Inputs of the exercise and of the example
thickness = 300e-9
eps_r = 3.9
overdrive = 50.0
threshold = 10.0
gate_voltage = threshold + overdrive
temperature = 300.0
mass_ratio = 0.5
degeneracy = 4
width = 10e-6
# Rough typical values, used only to size neglected effects
n_ref = 1e14            # m^-2
trap_density = 1e16     # m^-2 eV^-1
donors = 1e25           # m^-3
eps_si = 11.7
barrier_ev = 3.0
oxide_mass_ratio = 0.4
breakdown_field = 1e9   # V/m

# Parallel-plate result
capacitance = epsilon_0 * eps_r / thickness
density = capacitance * overdrive / e
field_change = overdrive / thickness
field_total = gate_voltage / thickness
assert abs(density * 1e-4 / 3.6e12 - 1) < 0.01

# Poisson equation in the oxide, with frozen negative charge near the channel
cells = 300
step = thickness / cells
positions = np.arange(cells + 1) * step
frozen = np.zeros(cells + 1)
frozen[10:31] = 7e15 / 21
laplacian = (np.diag(-2 * np.ones(cells - 1))
             + np.diag(np.ones(cells - 2), 1)
             + np.diag(np.ones(cells - 2), -1))


def channel_density(voltage, charge):
    """Electrons per area from the oxide field at the grounded channel."""
    source = e * charge[1:-1] * step / (epsilon_0 * eps_r)
    source[-1] -= voltage
    potential = np.linalg.solve(laplacian, source)
    return epsilon_0 * eps_r * potential[0] / (step * e)


assert abs(channel_density(overdrive, 0 * frozen) / density - 1) < 1e-8
v_zero = brentq(lambda v: channel_density(v, frozen), 0, 50)
assert abs(channel_density(v_zero + overdrive, frozen) / density - 1) < 1e-8
centroid = np.sum(positions * frozen) / np.sum(frozen)
shift = e * np.sum(frozen) * (thickness - centroid) / (epsilon_0 * eps_r)
assert abs(v_zero / shift - 1) < 1e-8

# Chemical potential of a parabolic 2D band, measured from the band edge
thermal = k * temperature
v_thermal = thermal / e
band_dos = degeneracy * mass_ratio * m_e / (2 * np.pi * hbar**2)


def chem_potential(n):
    return v_thermal * np.log(np.expm1(n / (band_dos * thermal)))


# Explicit sum over the plane-wave states of a periodic square box
box = 200e-9
wave = 2 * np.pi / box * np.arange(-150, 151)
energy = hbar**2 * (wave[:, None]**2 + wave[None, :]**2)
energy = energy / (2 * mass_ratio * m_e)
for n_test in (n_ref, density):
    argument = energy / thermal - chem_potential(n_test) / v_thermal
    counted = degeneracy * np.sum(1 / (np.exp(argument) + 1)) / box**2
    assert abs(counted / n_test - 1) < 1e-6

mu_rise = chem_potential(n_ref + density) - chem_potential(n_ref)
band_loss = mu_rise / overdrive
trapped = trap_density * mu_rise
trap_loss = trapped / density


# Depletion of an n-type silicon gate
def gate_drop(sheet):
    return e * sheet**2 / (2 * eps_si * epsilon_0 * donors)


sheet_start = capacitance * threshold / e
sheet_end = capacitance * gate_voltage / e
gate_change = gate_drop(sheet_end) - gate_drop(sheet_start)
gate_loss = gate_change / overdrive

# Poisson equation with Boltzmann electrons, integrated from the neutral bulk
debye = np.sqrt(eps_si * epsilon_0 * v_thermal / (e * donors))
bulk = solve_ivp(lambda s, y: [y[1], -np.expm1(-y[0])], (0, 20),
                 [1e-4, 1e-4], t_eval=np.linspace(0, 20, 4001),
                 rtol=1e-9, atol=1e-12)
assert bulk.success
slopes = np.array([sheet_start, sheet_end]) * e * debye
slopes = slopes / (eps_si * epsilon_0 * v_thermal)
assert bulk.y[1][-1] > slopes[1]
bending = v_thermal * np.interp(slopes, bulk.y[1], bulk.y[0])
# The depletion estimate omits the thermal tail, worth at most kT/e
assert abs(bending[1] - bending[0] - gate_change) < v_thermal


# Band filling, traps and gate depletion solved together
def voltage_balance(n):
    rise = chem_potential(n) - chem_potential(n_ref)
    induced = n - n_ref + trap_density * rise
    drop = gate_drop(sheet_start + induced) - gate_drop(sheet_start)
    return e * induced / capacitance + rise + drop - overdrive


mobile = brentq(voltage_balance, 1.001 * n_ref, 2 * density) - n_ref
loss_sum = band_loss + trap_loss + gate_loss
# Products of the small losses are absent from their simple sum
assert abs(mobile / density - (1 - loss_sum)) < 0.005


# Strip on oxide with air above: line-charge images, lengths in oxide thickness
def log_integral(u, distance):
    if distance == 0:
        return u * np.log(u**2) - 2 * u
    return (u * np.log(u**2 + distance**2) - 2 * u
            + 2 * distance * np.arctan(u / distance))


def strip_density(relative_width, panels):
    """Centre and mean charge, relative to the parallel-plate value."""
    edges = -0.5 * relative_width * np.cos(np.linspace(0, np.pi, panels + 1))
    middle = 0.5 * (edges[1:] + edges[:-1])
    offsets = middle[:, None] - edges[None, :]
    contrast = (eps_r - 1) / (eps_r + 1)
    total = log_integral(offsets, 0)
    for image in range(1, 51):
        weight = (1 + contrast) * (-contrast)**(image - 1)
        total = total - weight * log_integral(offsets, 2 * image)
    matrix = -(total[:, :-1] - total[:, 1:]) / (2 * np.pi * (1 + eps_r))
    charge = np.linalg.solve(matrix, np.ones(panels)) / eps_r
    mean = np.sum(charge * np.diff(edges)) / relative_width
    return charge[panels // 2], mean


centre, mean = strip_density(width / thickness, 301)
centre_coarse, mean_coarse = strip_density(width / thickness, 151)
assert abs(mean - mean_coarse) < 2e-3
assert abs(centre - centre_coarse) < 1e-3
air_side = 4 * thickness / (np.pi * eps_r * width)
# The estimate is leading order in thickness/width
assert abs((centre - 1) / air_side - 1) < 0.2
wide_centre, wide_mean = strip_density(4 * width / thickness, 301)
assert abs(wide_centre - 1) < 0.004
assert abs(wide_mean - 1) < abs(mean - 1)

# Tunnelling through the triangular oxide barrier at the full gate voltage
barrier = barrier_ev * e
oxide_mass = oxide_mass_ratio * m_e
exponent = (4 * np.sqrt(2 * oxide_mass) * barrier**1.5
            / (3 * e * hbar * field_total))
exit_length = barrier_ev / field_total
assert exit_length < thickness
action = quad(lambda s: 2 * exit_length / hbar * np.sqrt(
    2 * oxide_mass * max(barrier - e * field_total * exit_length * s, 0)),
    0, 1)[0]
assert abs(action / exponent - 1) < 1e-6
assert field_total < breakdown_field


def show(label, value, unit, form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("INPUTS")
show("Oxide thickness", thickness * 1e9, "nm", ".0f")
show("Oxide relative permittivity", eps_r, "", ".1f")
show("Overdrive", overdrive, "V", ".0f")
show("Threshold voltage", threshold, "V", ".0f")
show("Gate voltage", gate_voltage, "V", ".0f")
print("MAIN RESULT")
show("Capacitance per area", capacitance * 1e5, "nF/cm2", ".2f")
show("Oxide field change", field_change * 1e-8, "MV/cm", ".2f")
show("Added charge", e * density * 100, "uC/cm2", ".4f")
show("Added electron density", density * 1e-4, "cm^-2", ".3e")
show("Same density in SI", density, "m^-2", ".3e")
show("Density per volt", density / overdrive * 1e-4, "cm^-2/V", ".3e")
show("Mistake: all gate voltage used", sheet_end * 1e-4, "cm^-2", ".3e")
show("Density, oxide 5% thicker", density / 1.05e4, "cm^-2", ".3e")
print("BAND FILLING AND TRAPS")
show("Temperature", temperature, "K", ".0f")
show("Channel mass", mass_ratio, "electron masses", ".1f")
show("Spin-valley degeneracy", degeneracy, "", "d")
show("Reference density (rough)", n_ref * 1e-4, "cm^-2", ".1e")
show("Band density of states", band_dos * e * 1e-4, "cm^-2/eV", ".3e")
show("Added density over D*kT", density / (band_dos * thermal), "")
show("Final chemical potential from band edge",
     chem_potential(n_ref + density), "eV")
show("Chemical potential rise", mu_rise, "eV")
show("Band-filling loss", 100 * band_loss, "%", ".2f")
show("Trap density (rough)", trap_density * 1e-4, "cm^-2/eV", ".1e")
show("Trapped electrons", trapped * 1e-4, "cm^-2", ".2e")
show("Trap loss", 100 * trap_loss, "%", ".2f")
print("SILICON GATE AND COMBINED LOSSES")
show("Silicon doping (rough)", donors * 1e-6, "cm^-3", ".1e")
show("Silicon relative permittivity (rough)", eps_si, "", ".1f")
show("Added gate depletion voltage", gate_change, "V")
show("Gate-depletion loss", 100 * gate_loss, "%", ".2f")
show("Mobile density with all three losses", mobile * 1e-4, "cm^-2", ".3e")
show("Combined loss", 100 * (1 - mobile / density), "%", ".2f")
print("EDGES")
show("Channel width", width * 1e6, "um", ".0f")
show("Centre excess", 100 * (centre - 1), "%", ".2f")
show("Centre excess, leading-order estimate", 100 * air_side, "%", ".2f")
show("Width-average excess", 100 * (mean - 1), "%", ".1f")
show("Centre excess, four times wider", 100 * (wide_centre - 1), "%", ".2f")
print("OXIDE FIELD AND TUNNELLING")
show("Interior field at full gate voltage", field_total * 1e-8, "MV/cm", ".2f")
show("Breakdown field (rough)", breakdown_field * 1e-8, "MV/cm", ".0f")
show("Oxide barrier (rough)", barrier_ev, "eV", ".1f")
show("Tunnelling mass (rough)", oxide_mass_ratio, "electron masses", ".1f")
show("Tunnelling exponent", exponent, "", ".1f")
show("Log10 of barrier transmission", -exponent / np.log(10), "", ".1f")
print("verified")
```

Printed output:

```
INPUTS
Oxide thickness: 300 nm
Oxide relative permittivity: 3.9
Overdrive: 50 V
Threshold voltage: 10 V
Gate voltage: 60 V
MAIN RESULT
Capacitance per area: 11.51 nF/cm2
Oxide field change: 1.67 MV/cm
Added charge: 0.5755 uC/cm2
Added electron density: 3.592e+12 cm^-2
Same density in SI: 3.592e+16 m^-2
Density per volt: 7.184e+10 cm^-2/V
Mistake: all gate voltage used: 4.311e+12 cm^-2
Density, oxide 5% thicker: 3.421e+12 cm^-2
BAND FILLING AND TRAPS
Temperature: 300 K
Channel mass: 0.5 electron masses
Spin-valley degeneracy: 4
Reference density (rough): 1.0e+10 cm^-2
Band density of states: 4.177e+14 cm^-2/eV
Added density over D*kT: 0.333
Final chemical potential from band edge: -0.024 eV
Chemical potential rise: 0.157 eV
Band-filling loss: 0.31 %
Trap density (rough): 1.0e+12 cm^-2/eV
Trapped electrons: 1.57e+11 cm^-2
Trap loss: 4.36 %
SILICON GATE AND COMBINED LOSSES
Silicon doping (rough): 1.0e+19 cm^-3
Silicon relative permittivity (rough): 11.7
Added gate depletion voltage: 0.140 V
Gate-depletion loss: 0.28 %
Mobile density with all three losses: 3.416e+12 cm^-2
Combined loss: 4.90 %
EDGES
Channel width: 10 um
Centre excess: 0.94 %
Centre excess, leading-order estimate: 0.98 %
Width-average excess: 5.0 %
Centre excess, four times wider: 0.24 %
OXIDE FIELD AND TUNNELLING
Interior field at full gate voltage: 2.00 MV/cm
Breakdown field (rough): 10 MV/cm
Oxide barrier (rough): 3.0 eV
Tunnelling mass (rough): 0.4 electron masses
Tunnelling exponent: 112.2
Log10 of barrier transmission: -48.7
verified
```
